# Quarter-Power Penetration During Parabolic Grain Growth Under Type A Conditions: a numerical check

```python
"""
Result under test: tracer penetration during parabolic grain growth, type A.
  d^2 = d0^2 + K t                     grain size (period of parallel boundaries)
  D_eff = D_l + B/d, B = delta(D_b-D_l) effective diffusivity
  Theta = D_l t + (2B/K)(d-d0)         time integral of D_eff
  L = 2 sqrt(Theta)                    depth where c/c_surface = erfc(1)
L grows nearly as t^(1/4) for d0 << d << 2B/D_l;
K << D_l secures the prefactor (lateral equilibrium), not the exponent;
the lattice term finally restores t^(1/2).
D_l, D_b: lattice and boundary diffusivity; delta: boundary width;
K: grain-growth constant. Internal units: nm and s.
The inputs are round model values for a drag-stabilised nanocrystalline alloy.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.sparse import diags
from scipy.special import erfc

D_l, D_b, delta = 10.0, 2.0e6, 0.5
d0, K, t_end = 10.0, 1.0, 1.0e5
T, Q_l, Q_b, Q_K = 800.0, 2.0, 1.2, 2.0
B = delta * (D_b - D_l)
kB = k_joule / charge


def grain(t, growth=K):
    return np.sqrt(d0**2 + growth * t)


def d_eff(t, lattice=D_l, boundary=D_b, growth=K):
    return lattice + delta * (boundary - lattice) / grain(t, growth)


def theta_formula(t, lattice=D_l, boundary=D_b, growth=K):
    strength = delta * (boundary - lattice)
    return lattice * t + 2 * strength * (grain(t, growth) - d0) / growth


def theta_quadrature(t, lattice=D_l, boundary=D_b, growth=K):
    # logarithmic time variable resolves both early and late growth
    t0 = d0**2 / growth

    def integrand(u):
        return d_eff(t0 * np.expm1(u), lattice, boundary, growth) * t0 * np.exp(u)
    return quad(integrand, 0, np.log1p(t / t0), epsabs=0,
                epsrel=1e-11, limit=300)[0]


def exponent_formula(t, lattice=D_l):
    strength = delta * (D_b - lattice)
    d = grain(t)
    return 0.5 * (lattice + strength / d) / (lattice + 2 * strength / (d + d0))


def exponent_numeric(t, lattice=D_l):
    step = 0.02
    high = theta_quadrature(t * np.exp(step), lattice)
    low = theta_quadrature(t * np.exp(-step), lattice)
    return 0.5 * np.log(high / low) / (2 * step)


# Time integral and local exponent from numerical quadrature
for time in (1.0, 1e2, 1e4, 1e6, 1e10, 1e14):
    assert abs(theta_quadrature(time) / theta_formula(time) - 1) < 1e-8
    assert abs(exponent_numeric(time) - exponent_formula(time)) < 1e-4
    boundary_only = 0.25 * (1 + d0 / grain(time))
    assert abs(exponent_numeric(time, 0.0) - boundary_only) < 1e-4
assert exponent_numeric(1e14) > 0.49

# Smallest exponent found numerically, compared with its closed form
beta = B / D_l
d_min = d0 + np.sqrt(2 * d0 * (d0 + beta))
t_min = (d_min**2 - d0**2) / K
search = minimize_scalar(lambda z: exponent_numeric(np.exp(z)),
                         bounds=(np.log(1e4), np.log(1e9)), method="bounded",
                         options={"xatol": 1e-5})
assert abs(grain(np.exp(search.x)) / d_min - 1) < 0.01
n_min = search.fun
n_min_approx = 0.25 * (1 + np.sqrt(2 * d0 / beta))
assert abs(n_min - n_min_approx) < 5e-4

# Depth diffusion with time-dependent coefficient, constant surface source
times = np.array([t_end / 2, t_end, 2 * t_end])
n_x = 500
depth_max = 5 * 2 * np.sqrt(theta_formula(times[-1]))
h = depth_max / n_x
x = h * np.arange(1, n_x)
laplace = diags([np.ones(n_x - 2), -2 * np.ones(n_x - 1), np.ones(n_x - 2)],
                [-1, 0, 1], format="csc") / h**2
source = np.zeros(n_x - 1)
source[0] = 1 / h**2
depth_run = solve_ivp(lambda t, c: d_eff(t) * (laplace @ c + source),
                      (0, times[-1]), np.zeros(n_x - 1), method="BDF",
                      jac=lambda t, c: d_eff(t) * laplace,
                      t_eval=times, rtol=1e-7, atol=1e-9)
assert depth_run.success
L_pde = []
for j, time in enumerate(times):
    profile = depth_run.y[:, j]
    expected = erfc(x / (2 * np.sqrt(theta_formula(time))))
    assert np.max(np.abs(profile - expected)) < 2e-3
    L_pde.append(np.interp(-erfc(1), -profile, x))
L_pde = np.array(L_pde)
n_pde = np.log(L_pde[2] / L_pde[0]) / np.log(times[2] / times[0])
assert abs(n_pde - exponent_formula(t_end)) < 0.003


def lateral_deficit(lattice):
    """Relative loss of decay of a cos(kx) mode, with k^2 Theta(t_end) = 1.

    One period is divided into equal cells that dilate with the grain;
    cell 0 contains the boundary. Migration terms are omitted.
    """
    cells = 40
    k2 = 1 / theta_formula(t_end, lattice)
    ring = -2 * np.eye(cells)
    ring += np.roll(np.eye(cells), 1, axis=0) + np.roll(np.eye(cells), -1, axis=0)

    def matrix(t):
        d = grain(t)
        a = lattice * cells**2 / d**2 * ring - k2 * lattice * np.eye(cells)
        a[0, 0] -= k2 * delta * (D_b - lattice) * cells / d
        return a
    run = solve_ivp(lambda t, u: matrix(t) @ u, (0, t_end), np.ones(cells),
                    method="BDF", jac=lambda t, u: matrix(t),
                    t_eval=[t_end], rtol=1e-8, atol=1e-10)
    assert run.success
    return 1 + np.log(np.mean(run.y[:, -1]))


# Migration-free model: lateral equilibrium holds in the K << D_l example and
# fails in the K >> D_l one, where boundary migration would cut the deficit
deficit = lateral_deficit(D_l)
deficit_formula = B**2 * t_end / (12 * D_l * theta_formula(t_end)**2)
assert abs(deficit / deficit_formula - 1) < 0.05
slow_lattice = 1e-3 * K
deficit_slow = lateral_deficit(slow_lattice)
assert deficit_slow > 0.5


def scaled(value, energy, temperature):
    return value * np.exp(-energy / kB * (1 / temperature - 1 / T))


def length_at_temperature(temperature, time, lattice=D_l):
    return 2 * np.sqrt(theta_quadrature(
        time, scaled(lattice, Q_l, temperature),
        scaled(D_b, Q_b, temperature), scaled(K, Q_K, temperature)))


# Apparent activation energy in the boundary-only long-time window
ratio = length_at_temperature(T + 1, 1e7, 0) / length_at_temperature(T - 1, 1e7, 0)
Q_apparent = kB * np.log(ratio) / (1 / (T - 1) - 1 / (T + 1))
assert abs(Q_apparent - (Q_b / 2 - Q_K / 4)) < 0.005

L_end = 2 * np.sqrt(theta_formula(t_end))
L_power = 2 * np.sqrt(2 * B) * (t_end / K)**0.25
far_time = 1e7
far_ratio = (2 * np.sqrt(2 * B) * (far_time / K)**0.25
             / (2 * np.sqrt(theta_quadrature(far_time, 0.0))))
assert abs(far_ratio - 1) < 0.005
d_cross = 2 * beta - d0
t_cross = (d_cross**2 - d0**2) / K
assert abs(theta_quadrature(t_cross) / (2 * D_l * t_cross) - 1) < 1e-7
d_stop = 100.0
t_stop = (d_stop**2 - d0**2) / K
theta_stop = theta_formula(t_stop) + d_eff(t_stop) * (t_end - t_stop)
L_stop = 2 * np.sqrt(theta_stop)
L_fixed = 2 * np.sqrt(d_eff(0) * t_end)
t_early = d0**2 / D_l
early_share = theta_formula(t_early) / theta_formula(t_end)
hot_change = length_at_temperature(T + 10, t_end) / L_end - 1

print(f"Lattice diffusivity D_l = {D_l:.3g} nm^2/s")
print(f"Boundary diffusivity D_b = {D_b:.3g} nm^2/s")
print(f"Boundary width delta = {delta:.2f} nm")
print(f"Initial grain size d0 = {d0:.1f} nm")
print(f"Growth constant K = {K:.3g} nm^2/s")
print(f"Boundary strength B = {B:.6g} nm^3/s")
print(f"Length beta = B/D_l = {beta:.6g} nm")
print(f"Growth time d0^2/K = {d0**2/K:.4g} s")
print("t [s] | d [nm] | D_eff [nm^2/s] | Theta [nm^2] | L [um] | exponent")
for time in (1e2, 1e3, 1e4, 1e5, 1e6):
    print(f"{time:.0e} | {grain(time):.2f} | {d_eff(time):.5g} | "
          f"{theta_formula(time):.5g} | {2e-3*np.sqrt(theta_formula(time)):.3f}"
          f" | {exponent_formula(time):.4f}")
print(f"Anneal time for the main result = {t_end:.3g} s = {t_end/3600:.2f} h")
print(f"Mean D_eff over anneal = {theta_formula(t_end)/t_end:.5g} nm^2/s")
print(f"Same mean D_eff = {theta_formula(t_end)/t_end*1e-14:.4g} cm^2/s")
print(f"L from depth-diffusion solution = {L_pde[1]/1000:.3f} um")
print(f"Exponent from that solution, t_end/2 to 2 t_end = {n_pde:.4f}")
print(f"L from pure quarter-power law = {L_power/1000:.3f} um")
print(f"L with grain size fixed at d0 = {L_fixed/1000:.3f} um")
print(f"Smallest exponent = {n_min:.5f}")
print(f"Smallest exponent, large-beta estimate = {n_min_approx:.5f}")
print(f"Grain size at smallest exponent = {d_min:.1f} nm")
print(f"Time at smallest exponent = {t_min:.4g} s")
print(f"Grain size at equal lattice and boundary parts = {d_cross:.6g} nm")
print(f"Time at equal lattice and boundary parts = {t_cross:.4g} s")
print(f"Exponent at 1e14 s (formal limit check) = {exponent_numeric(1e14):.4f}")
print(f"K/D_l = {K/D_l:.3f}")
print(f"Type A ratio sqrt(D_l t)/d at anneal end = {np.sqrt(D_l*t_end)/grain(t_end):.3f}")
print(f"Lateral deficit, simulation = {100*deficit:.4f} percent")
print(f"Lateral deficit, formula = {100*deficit_formula:.4f} percent")
print(f"Window limit K/(48 D_l) = {100*K/(48*D_l):.4f} percent")
print(f"Slow-lattice test D_l = {slow_lattice:.3g} nm^2/s")
print(f"Lateral deficit in slow-lattice test = {100*deficit_slow:.1f} percent")
print(f"Sweeping parameter K/(2 D_l) = {K/(2*D_l):.3f}")
print(f"Early non-type-A time d0^2/D_l = {t_early:.3g} s")
print(f"Share of Theta from that early time = {100*early_share:.3f} percent")
print(f"Assumed stagnation grain size = {d_stop:.1f} nm, reached at {t_stop:.0f} s")
print(f"L at anneal end with that stagnation = {L_stop/1000:.3f} um")
print(f"Temperature = {T:.0f} K; Q_l, Q_b, Q_K = {Q_l:.1f}, {Q_b:.1f}, {Q_K:.1f} eV")
print(f"Apparent activation energy of L in window = {Q_apparent:.4f} eV")
print(f"Change of L for a 10 K hotter anneal = {100*hot_change:.2f} percent")
print("success")
```

It prints:

```
Lattice diffusivity D_l = 10 nm^2/s
Boundary diffusivity D_b = 2e+06 nm^2/s
Boundary width delta = 0.50 nm
Initial grain size d0 = 10.0 nm
Growth constant K = 1 nm^2/s
Boundary strength B = 999995 nm^3/s
Length beta = B/D_l = 99999.5 nm
Growth time d0^2/K = 100 s
t [s] | d [nm] | D_eff [nm^2/s] | Theta [nm^2] | L [um] | exponent
1e+02 | 14.14 | 70720 | 8.2852e+06 | 5.757 | 0.4268
1e+03 | 33.17 | 30161 | 4.6342e+07 | 13.615 | 0.3254
1e+04 | 100.50 | 9960.3 | 1.811e+08 | 26.914 | 0.2750
1e+05 | 316.39 | 3170.7 | 6.1377e+08 | 49.549 | 0.2583
1e+06 | 1000.05 | 1009.9 | 1.9901e+09 | 89.221 | 0.2537
Anneal time for the main result = 1e+05 s = 27.78 h
Mean D_eff over anneal = 6137.7 nm^2/s
Same mean D_eff = 6.138e-11 cm^2/s
L from depth-diffusion solution = 49.551 um
Exponent from that solution, t_end/2 to 2 t_end = 0.2584
L from pure quarter-power law = 50.297 um
L with grain size fixed at d0 = 200.009 um
Smallest exponent = 0.25352
Smallest exponent, large-beta estimate = 0.25354
Grain size at smallest exponent = 1424.3 nm
Time at smallest exponent = 2.028e+06 s
Grain size at equal lattice and boundary parts = 199989 nm
Time at equal lattice and boundary parts = 4e+10 s
Exponent at 1e14 s (formal limit check) = 0.4951
K/D_l = 0.100
Type A ratio sqrt(D_l t)/d at anneal end = 3.161
Lateral deficit, simulation = 0.2204 percent
Lateral deficit, formula = 0.2212 percent
Window limit K/(48 D_l) = 0.2083 percent
Slow-lattice test D_l = 0.001 nm^2/s
Lateral deficit in slow-lattice test = 84.1 percent
Sweeping parameter K/(2 D_l) = 0.050
Early non-type-A time d0^2/D_l = 10 s
Share of Theta from that early time = 0.159 percent
Assumed stagnation grain size = 100.0 nm, reached at 9900 s
L at anneal end with that stagnation = 65.787 um
Temperature = 800 K; Q_l, Q_b, Q_K = 2.0, 1.2, 2.0 eV
Apparent activation energy of L in window = 0.1016 eV
Change of L for a 10 K hotter anneal = 2.10 percent
success
```
